# Thermal stress and crack direction in a film with one-axis mismatch: verification in Python

```python
"""
Result under test: an isotropic film bonded to a thick substrate, with
thermal mismatch strain eps along x only, has
    sigma_x = E eps / (1 - nu^2),   sigma_y = nu sigma_x,
and, in tension, a through-film crack is driven hardest along y.
E, nu: Young's modulus and Poisson's ratio; h: film thickness.
theta: angle between crack line and y (= crack normal and x).
G = h (c_I sigma_n^2 + c_III tau^2): energy released per crack area, where
sigma_n and tau are the normal and shear stress on the crack plane.
Moduli and stresses are in GPa and lengths in micrometres unless stated.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Rough typical values for polycrystalline HfO2; round model substrate.
E_film, nu = 200.0, 0.30
E_sub, nu_sub = 250.0, 0.25
alpha_film = 6.0e-6
alpha_sub = np.array([3.0e-6, 6.0e-6])
T_growth, T_use = 1100.0, 300.0
h_film, h_sub = 3.0, 500.0
toughness = 5.0                     # J/m^2
chip_length = 10.0                  # mm
growth_stress = 0.100               # GPa, equal biaxial
J_PER_M2 = constants.giga * constants.micro   # GPa*um -> J/m^2


def lame(E, v):
    return E * v / ((1 + v) * (1 - 2 * v)), E / (2 * (1 + v))


def film_stress(strain_x, strain_y):
    """Stress from the 3D stiffness matrix with a free top surface."""
    compliance = ((1 + nu) * np.eye(3) - nu * np.ones((3, 3))) / E_film
    C = np.linalg.inv(compliance)
    strain_z = -(C[2, 0] * strain_x + C[2, 1] * strain_y) / C[2, 2]
    return C @ np.array([strain_x, strain_y, strain_z])


def bilayer(thickness_sub):
    """Mid-film stress and curvature of a plate free to stretch and bend."""
    def plane(E, v):
        return E / (1 - v * v) * np.array([[1, v], [v, 1]])
    bottom, top = -thickness_sub / 2, thickness_sub / 2
    layers = [(plane(E_sub, nu_sub), alpha_sub, bottom, top),
              (plane(E_film, nu), alpha_film * np.ones(2), top, top + h_film)]
    K, load = np.zeros((4, 4)), np.zeros(4)
    for Q, alpha, z0, z1 in layers:
        m0, m1, m2 = z1 - z0, (z1**2 - z0**2) / 2, (z1**3 - z0**3) / 3
        K += np.block([[Q * m0, Q * m1], [Q * m1, Q * m2]])
        thermal = Q @ (alpha * (T_use - T_growth))
        load += np.concatenate([thermal * m0, thermal * m1])
    scale = np.array([1, 1, 1 / thickness_sub, 1 / thickness_sub])
    x = scale * np.linalg.solve(K * np.outer(scale, scale), load * scale)
    z_mid = top + h_film / 2
    elastic = x[:2] + z_mid * x[2:] - alpha_film * (T_use - T_growth)
    return plane(E_film, nu) @ elastic, x[2:]


def graded(length, first=0.003, ratio=1.12):
    """Mesh distances growing geometrically from a crack tip."""
    n = int(np.ceil(np.log(1 + length * (ratio - 1) / first) / np.log(ratio)))
    w = ratio ** np.arange(n)
    return length * np.cumsum(w) / np.sum(w)


def cracked_section(film, substrate):
    """Finite elements for a long crack through a film of unit thickness.
    Components: 0 normal to crack, 1 depth, 2 along crack. Unit normal
    and unit shear tractions are released on the crack face."""
    s = np.r_[0.0, graded(100.0)]
    above = graded(1.0)
    depth = np.r_[1 - above[::-1], 1.0, 1 + graded(100.0)]
    tip, ns, nz = len(above), len(s), len(depth)
    i, j = [a.ravel() for a in np.meshgrid(np.arange(ns - 1),
                                           np.arange(nz - 1), indexing="ij")]
    conn = np.stack([i * nz + j, (i + 1) * nz + j,
                     (i + 1) * nz + j + 1, i * nz + j + 1], axis=1)
    a, b = np.diff(s)[i], np.diff(depth)[j]
    d = np.eye(3)
    tensors = []
    for E, v in (film, substrate):
        lam, mu = lame(E, v)
        C = (lam * np.einsum("pk,ql->pkql", d, d)
             + mu * (np.einsum("pq,kl->pkql", d, d)
                     + np.einsum("pl,kq->pkql", d, d)))
        tensors.append(C[:, :2, :, :2])
    C_el = np.array(tensors)[(j >= tip).astype(int)]
    corner_x = np.array([-1, 1, 1, -1])
    corner_z = np.array([-1, -1, 1, 1])
    Ke = np.zeros((len(i), 4, 3, 4, 3))
    for gx in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for gz in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            dx = corner_x * (1 + corner_z * gz) / 4
            dz = corner_z * (1 + corner_x * gx) / 4
            grad = np.stack([np.outer(2 / a, dx), np.outer(2 / b, dz)], axis=2)
            stress = np.einsum("epkql,ejl->epkjq", C_el, grad)
            Ke += np.einsum("eik,epkjq,e->eipjq", grad, stress, a * b / 4)
    dof = (3 * conn[:, :, None] + np.arange(3)).reshape(-1, 12)
    size = 3 * ns * nz
    K = coo_matrix((Ke.ravel(), (np.repeat(dof, 12, axis=1).ravel(),
                                 np.tile(dof, (1, 12)).ravel())),
                   shape=(size, size)).tocsc()
    edge = np.diff(depth[:tip + 1])
    weight = np.zeros(tip + 1)
    weight[:-1] += edge / 2
    weight[1:] += edge / 2
    face = np.arange(tip + 1)
    load = np.zeros((size, 2))
    load[3 * face, 0] = weight
    load[3 * face + 2, 1] = weight
    ligament = np.arange(tip, nz)
    fixed = np.r_[3 * ligament, 3 * ligament + 2, size - 2]
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros((size, 2))
    u[free] = splu(K[free][:, free].tocsc(),
                   permc_spec="MMD_AT_PLUS_A").solve(load[free])
    # Two faces times one half of traction times displacement.
    return load.T @ u, u[:, 0].reshape(ns, nz, 3), s, depth


# --- Stress state: formula against stiffness matrix and free bilayer ---
eps = (alpha_film - alpha_sub[0]) * (T_growth - T_use)
sigma_x = E_film * eps / (1 - nu**2)
sigma_y = nu * sigma_x
hooke = film_stress(eps, 0.0)
assert np.allclose(hooke, [sigma_x, sigma_y, 0], atol=1e-10)
thick_limit, _ = bilayer(1e5 * h_film)
assert np.allclose(thick_limit, [sigma_x, sigma_y], rtol=3e-4)
free_strip = film_stress(eps, -nu * eps)
assert abs(free_strip[1]) < 1e-10
assert abs(free_strip[0] - E_film * eps) < 1e-10
assert np.all(film_stress(-eps, 0.0)[:2] < 0)

# --- Residual transverse mismatch and growth stress ---
r = 0.10
residual = film_stress(eps, r * eps)
ratio_residual = (nu + r) / (1 + nu * r)
assert abs(residual[1] / residual[0] - ratio_residual) < 1e-10
ratio_growth = (hooke[1] + growth_stress) / (hooke[0] + growth_stress)

# --- Crack compliances: benchmark on equal film and substrate ---
same, _, _, _ = cracked_section((E_film, nu), (E_film, nu))
E_plane = E_film / (1 - nu**2)
mu_film = lame(E_film, nu)[1]
# 1.1215 is the known stress-intensity factor of an edge crack in tension.
edge_I = 1.1215**2 * np.pi / 2 / E_plane
edge_III = np.pi / (4 * mu_film)
assert abs(same[0, 0] / edge_I - 1) < 0.015
assert abs(same[1, 1] / edge_III - 1) < 0.015

# --- Actual film on actual substrate ---
M, U, s, depth = cracked_section((E_film, nu), (E_sub, nu_sub))
c_I, c_III = M[0, 0], M[1, 1]
assert abs(M[0, 1]) < 1e-8 * c_I
condition = (1 - nu) * c_III / (2 * c_I)
assert condition < 1


def tractions(theta):
    n = np.array([np.cos(theta), np.sin(theta)])
    t = np.array([-np.sin(theta), np.cos(theta)])
    S = np.diag(hooke[:2])
    return np.array([n @ S @ n, t @ S @ n])


def release(theta):
    p = tractions(theta)
    return h_film * (p @ M @ p) * J_PER_M2


angles = np.radians(np.linspace(0, 90, 181))
p_all = np.array([tractions(t) for t in angles])
sn = sigma_x * (np.cos(angles)**2 + nu * np.sin(angles)**2)
tau = (1 - nu) * sigma_x * np.sin(angles) * np.cos(angles)
assert np.allclose(p_all[:, 0], sn) and np.allclose(abs(p_all[:, 1]), tau)
G_all = np.array([release(t) for t in angles])
assert np.argmax(p_all[:, 0]) == 0
assert np.all(np.diff(G_all) < 0)

h_crit_y = toughness / (c_I * sigma_x**2 * J_PER_M2)
h_crit_x = h_crit_y / nu**2
assert abs(release(0.0) * h_crit_y / h_film - toughness) < 1e-8
assert abs(release(np.pi / 2) * h_crit_x / h_film - toughness) < 1e-8
assert h_crit_y < h_film < h_crit_x
window = np.degrees(brentq(lambda t: release(t) - toughness, 0, np.pi / 2))

# --- Top-element stresses beside a crack along y, in units of sigma_x ---
lam, mu = lame(E_film, nu)
centres = (s[1:] + s[:-1]) / 2
surface = []
for distance in (0.0, 1.0, 5.0):
    k = np.argmin(abs(centres - distance))
    q = U[k:k + 2, :2]
    e_s = (q[1, :, 0].mean() - q[0, :, 0].mean()) / (s[k + 1] - s[k])
    e_z = (q[:, 1, 1].mean() - q[:, 0, 1].mean()) / (depth[1] - depth[0])
    surface.append((centres[k], 1 + (lam + 2 * mu) * e_s + lam * e_z,
                    nu + lam * (e_s + e_z)))
assert abs(surface[0][1]) < 0.05 and abs(surface[0][2]) < 0.05
for _, along_x, along_y in surface[1:]:
    assert abs(along_y - nu * along_x) < 0.01

# --- Finite substrate and elastic texture ---
plate, curvature = bilayer(h_sub)
bow = abs(curvature[0]) * (chip_length * 1e3)**2 / 8
assert abs(plate[0] / sigma_x - 1) < 0.1


def texture_ratio(angle, shear_factor):
    """sigma_y/sigma_x for a cubic film with its shear constant scaled
    and a cube axis along the film normal."""
    d = np.eye(3)
    m = mu * shear_factor
    C = (lam * np.einsum("ij,kl->ijkl", d, d)
         + m * (np.einsum("ik,jl->ijkl", d, d)
                + np.einsum("il,jk->ijkl", d, d)))
    for q in range(3):
        C[q, q, q, q] += 2 * mu - 2 * m
    c, w = np.cos(angle), np.sin(angle)
    R = np.array([[c, w, 0], [-w, c, 0], [0, 0, 1]])
    C = np.einsum("ai,bj,ck,dl,ijkl->abcd", R, R, R, R, C, optimize=True)
    ez = -C[2, 2, 0, 0] / C[2, 2, 2, 2]
    return ((C[1, 1, 0, 0] + C[1, 1, 2, 2] * ez)
            / (C[0, 0, 0, 0] + C[0, 0, 2, 2] * ez))


assert abs(texture_ratio(np.pi / 4, 1.0) - nu) < 1e-10
texture_100 = texture_ratio(0.0, 1.2)
texture_110 = texture_ratio(np.pi / 4, 1.2)

GPA_TO_MPA = constants.giga / constants.mega
print(f"Film E = {E_film:.0f} GPa, nu = {nu:.2f}")
print(f"Substrate E = {E_sub:.0f} GPa, nu = {nu_sub:.2f}")
print(f"Film expansion = {alpha_film*1e6:.1f} e-6/K")
print(f"Substrate expansion x, y = {alpha_sub[0]*1e6:.1f}, "
      f"{alpha_sub[1]*1e6:.1f} e-6/K")
print(f"Growth, use temperature = {T_growth:.0f}, {T_use:.0f} K")
print(f"Film, substrate thickness = {h_film:.1f}, {h_sub:.0f} um")
print(f"Toughness = {toughness:.1f} J/m^2")
print(f"Mismatch strain along x = {eps*100:.3f} %")
print(f"sigma_x = {sigma_x*GPA_TO_MPA:.1f} MPa")
print(f"sigma_y = {sigma_y*GPA_TO_MPA:.1f} MPa")
print(f"sigma_y/sigma_x from stiffness matrix = {hooke[1]/hooke[0]:.4f}")
print(f"sigma_x if free to contract along y = "
      f"{free_strip[0]*GPA_TO_MPA:.1f} MPa")
print(f"c_I = {c_I*1e3:.3f} e-3/GPa")
print(f"c_III = {c_III*1e3:.3f} e-3/GPa")
print(f"(1-nu) c_III/(2 c_I) = {condition:.3f} (must be below 1)")
print(f"Equal moduli: c_I FE/known = {same[0,0]/edge_I:.4f}")
print(f"Equal moduli: c_III FE/known = {same[1,1]/edge_III:.4f}")
for degrees in (0, 30, 45, 60, 90):
    p = tractions(np.radians(degrees)) * GPA_TO_MPA
    print(f"theta {degrees:2d} deg: sigma_n {p[0]:.1f} MPa, |tau| "
          f"{abs(p[1]):.1f} MPa, G {release(np.radians(degrees)):.2f} J/m^2")
print(f"Critical thickness, crack along y = {h_crit_y:.2f} um")
print(f"Critical thickness, crack along x = {h_crit_x:.1f} um")
print(f"G exceeds toughness for |theta| below {window:.1f} deg")
for place, along_x, along_y in surface:
    print(f"Centre of top element at {place:.3f} h from crack: sigma_x {along_x:.3f}, "
          f"sigma_y {along_y:.3f} (units of uncracked sigma_x)")
print(f"Finite substrate: sigma_x = {plate[0]*GPA_TO_MPA:.1f} MPa, "
      f"change {100*(plate[0]/sigma_x-1):.2f} %")
print(f"Finite substrate: sigma_y/sigma_x = {plate[1]/plate[0]:.4f}")
print(f"Bow along x of a {chip_length:.0f} mm chip = {bow:.2f} um")
print(f"Ratio with {100*r:.0f} % residual y mismatch = {ratio_residual:.3f}")
print(f"Ratio with {growth_stress*GPA_TO_MPA:.0f} MPa biaxial growth "
      f"stress = {ratio_growth:.3f}")
print(f"Ratio, cubic texture with cube-axis normal, shear constant +20 %, x on [100] = "
      f"{texture_100:.3f}")
print(f"Ratio, same texture, x on [110] = {texture_110:.3f}")
print("every check passed")
```

Running it gives:

```
Film E = 200 GPa, nu = 0.30
Substrate E = 250 GPa, nu = 0.25
Film expansion = 6.0 e-6/K
Substrate expansion x, y = 3.0, 6.0 e-6/K
Growth, use temperature = 1100, 300 K
Film, substrate thickness = 3.0, 500 um
Toughness = 5.0 J/m^2
Mismatch strain along x = 0.240 %
sigma_x = 527.5 MPa
sigma_y = 158.2 MPa
sigma_y/sigma_x from stiffness matrix = 0.3000
sigma_x if free to contract along y = 480.0 MPa
c_I = 8.440 e-3/GPa
c_III = 9.538 e-3/GPa
(1-nu) c_III/(2 c_I) = 0.396 (must be below 1)
Equal moduli: c_I FE/known = 0.9977
Equal moduli: c_III FE/known = 0.9981
theta  0 deg: sigma_n 527.5 MPa, |tau| 0.0 MPa, G 7.05 J/m^2
theta 30 deg: sigma_n 435.2 MPa, |tau| 159.9 MPa, G 5.53 J/m^2
theta 45 deg: sigma_n 342.9 MPa, |tau| 184.6 MPa, G 3.95 J/m^2
theta 60 deg: sigma_n 250.5 MPa, |tau| 159.9 MPa, G 2.32 J/m^2
theta 90 deg: sigma_n 158.2 MPa, |tau| 0.0 MPa, G 0.63 J/m^2
Critical thickness, crack along y = 2.13 um
Critical thickness, crack along x = 23.7 um
G exceeds toughness for |theta| below 35.3 deg
Centre of top element at 0.001 h from crack: sigma_x 0.001, sigma_y -0.002 (units of uncracked sigma_x)
Centre of top element at 0.995 h from crack: sigma_x 0.110, sigma_y 0.033 (units of uncracked sigma_x)
Centre of top element at 4.949 h from crack: sigma_x 0.913, sigma_y 0.274 (units of uncracked sigma_x)
Finite substrate: sigma_x = 517.1 MPa, change -1.96 %
Finite substrate: sigma_y/sigma_x = 0.2990
Bow along x of a 10 mm chip = 1.73 um
Ratio with 10 % residual y mismatch = 0.388
Ratio with 100 MPa biaxial growth stress = 0.412
Ratio, cubic texture with cube-axis normal, shear constant +20 %, x on [100] = 0.300
Ratio, same texture, x on [110] = 0.215
every check passed
```
